# Acoustic Deformation-Potential Relaxation in a Nonparabolic Kane Band: a numerical check

```python
# Acoustic deformation-potential momentum relaxation in a Kane band.
# Result under test:  1/tau = w0(E) * R(u),  u = alpha*E,  alpha = 1/Eg,
#   w0 = sqrt(2) m^1.5 Xi^2 kT sqrt(E) / (pi hbar^4 rho v^2)   (parabolic law)
#   R  = sqrt(1+u) * N(u) / (1+2u)
#   N  = (1+u)^2 - (2K/3) u (1+u) + K^2 (1+2 s^2) u^2 / 3
# m: band-edge mass, Xi: deformation potential, rho: density, v: sound speed,
# K: shift of p-like states divided by shift of s-like states (K=1: rigid),
# s: 0 for zero spin-orbit splitting, 1/2 for very large splitting.
# The closed form is compared with a diagonalized 8-state Kane Hamiltonian and
# with an inelastic integral over phonon wavevectors.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar

hbar, e, m0 = const.hbar, const.e, const.m_e
# rough parameters typical of InSb at room temperature
mass_ratio, gap, split = 0.014, 0.17, 0.80        # -, eV, eV
Xi_eV, rho, sound, T = 7.0, 5800.0, 3700.0, 300.0  # eV, kg/m3, m/s, K
E_LO, eps_inf, eps_static = 0.024, 15.7, 17.0      # eV, -, -
density = 2.0e22                                   # 1/m3, rough intrinsic
shear_ratio = 0.3                                  # |shear potential b| / Xi
m, kT, Xi = mass_ratio * m0, const.k * T, Xi_eV * e
alpha = 1.0 / (gap * e)                            # 1/J


# ---------- closed forms ----------
def parabolic_rate(E):
    return (np.sqrt(2) * m**1.5 * Xi**2 * kT * np.sqrt(E)
            / (np.pi * hbar**4 * rho * sound**2))


def bracket(u, s=0.5, K=1.0):
    return (1+u)**2 - 2*K/3*u*(1+u) + K**2*(1+2*s**2)/3*u**2


def ratio(u, s=0.5, K=1.0):
    return np.sqrt(1+u) * bracket(u, s, K) / (1+2*u)


def dos_factor(u):
    return np.sqrt(1+u) * (1+2*u)


def local_exponent(u, s=0.5):
    nu = 2*(1+s**2)/3
    N, dN = 1 + 4*u/3 + nu*u**2, 4/3 + 2*nu*u
    return 0.5 + u/(2*(1+u)) + u*dN/N - 2*u/(1+2*u)


# ---------- independent road 1: 8-state Kane Hamiltonian (eV, nm) ----------
h2m0 = hbar**2 / (2*m0) / e * 1e18
h2m = h2m0 / mass_ratio
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a, b, c], levi[a, c, b] = 1, -1
L_sigma = sum(np.kron(-1j*levi[i], pauli[i]) for i in range(3))


def kane_states(kvec, delta, bare=False):
    """Conduction energy and its two-fold degenerate states."""
    inverse = 2/(3*gap) + 1/(3*(gap+delta))
    P = np.sqrt((h2m - (h2m0 if bare else 0.0)) / inverse)
    orb = np.zeros((4, 4), complex)
    orb[0, 1:], orb[1:, 0] = 1j*P*kvec, -1j*P*kvec
    for j in (1, 2, 3):
        orb[j, j] = -gap - delta/3
    H = np.kron(orb, np.eye(2))
    H[2:, 2:] += delta/3 * L_sigma
    if bare:
        H += h2m0 * np.dot(kvec, kvec) * np.eye(8)
    w, vec = np.linalg.eigh(H)
    return w[-1], vec[:, 6:]


def numerical_rate(E, delta, K=1.0, shear=0.0, bare=False, nodes=12):
    """Elastic golden-rule momentum relaxation rate (1/s), E in eV."""
    z = np.array([0.0, 0.0, 1.0])
    guess = np.sqrt(E*(1+E/gap)/h2m)
    k = brentq(lambda q: kane_states(q*z, delta, bare)[0] - E,
               0.2*guess, 3*guess, xtol=1e-14, rtol=1e-13)
    h = 1e-3*k
    slope = (kane_states((k+h)*z, delta, bare)[0]
             - kane_states((k-h)*z, delta, bare)[0]) / (2*h)
    dos = k**2 / (2*np.pi**2*slope)                # per spin, 1/(eV nm3)
    start = kane_states(k*z, delta, bare)[1]
    average = 0.0
    for x, weight in zip(*np.polynomial.legendre.leggauss(nodes)):
        direction = np.array([np.sqrt(1-x*x), 0.0, x])
        final = kane_states(k*direction, delta, bare)[1]
        q = direction - z
        q = q / np.linalg.norm(q)
        D = np.eye(4)
        D[1:, 1:] = K*np.eye(3) + 3*shear*(np.outer(q, q) - np.eye(3)/3)
        M = final.conj().T @ np.kron(D, np.eye(2)) @ start
        average += 0.5*weight*(1-x)*0.5*np.sum(np.abs(M)**2)
    stiffness = rho*sound**2/e*1e-27               # eV/nm3
    return 2*np.pi/(hbar/e)*Xi_eV**2*(kT/e)/stiffness*dos*average


huge = 1.0e4                                       # eV, stands for infinity
worst = 0.0
for u in (0.05, 0.3, 1.0, 2.0):
    E = u*gap
    for delta, s in ((0.0, 0.0), (huge, 0.5)):
        for K in (1.0, 0.0, -0.5):
            formula = parabolic_rate(E*e)*ratio(u, s, K)
            worst = max(worst, abs(numerical_rate(E, delta, K)/formula - 1))
assert worst < 3e-4, worst

# first departure from the square-root law, taken from the numerical rate
u = 1e-3
slopes = {}
for K in (1.0, 0.0):
    slopes[K] = (numerical_rate(u*gap, 0.0, K)/parabolic_rate(u*gap*e) - 1)/u
    assert abs(slopes[K] - (0.5 - 2*K/3)) < 4e-3, slopes
assert abs((dos_factor(1e-5) - 1)/1e-5 - 2.5) < 1e-3
overlap_slope = (ratio(1e-5)/dos_factor(1e-5) - 1)/1e-5
assert abs(overlap_slope + 8/3) < 1e-3
for s in (0.0, 0.5):                               # second-order coefficient
    second = (ratio(1e-3, s) - 1 + 1e-3/6)/1e-6
    assert abs(second - (2*(1+s*s)/3 + 7/8)) < 0.01

# local exponent and the E^2 law at high energy, from the numerical rate
for u in (0.1, 0.6):
    up, down = (numerical_rate(u*f*gap, huge) for f in (1.01, 1/1.01))
    assert abs(np.log(up/down)/(2*np.log(1.01)) - local_exponent(u)) < 2e-3
high_exponent = np.log2(numerical_rate(2000*gap, 0.0)
                        / numerical_rate(1000*gap, 0.0))
assert abs(high_exponent - 2) < 0.01
assert abs(ratio(1e6)/1e9/(5/12) - 1) < 1e-4


# ---------- independent road 2: inelastic sum over phonon wavevector ----------
def wavevector(E):
    return np.sqrt(2*m*E*(1+alpha*E))/hbar


def momentum_loss_rate(E, coupling, phonon_energy, s=0.5):
    """Golden rule with Bose occupations; coupling = volume*|matrix el.|^2."""
    k, total = wavevector(E), 0.0
    x0, w0 = np.polynomial.legendre.leggauss(200)
    for sign in (-1, 1):                           # emission, absorption
        if E + sign*phonon_energy(2*k) <= 0:
            continue
        low, high = 0.0, 2*k
        for _ in range(40):                        # kinematic limits of q
            low = abs(k - wavevector(E + sign*phonon_energy(low)))
            high = k + wavevector(E + sign*phonon_energy(high))
        q = low + (high-low)*(x0+1)/2
        hw = phonon_energy(q)
        Ef = E + sign*hw
        kf = wavevector(Ef)
        x = (k*k + kf*kf - q*q)/(2*k*kf)
        ui, uf = alpha*E, alpha*Ef
        norm = (1+2*ui)*(1+2*uf)
        aa, cc = np.sqrt((1+ui)*(1+uf)/norm), np.sqrt(ui*uf/norm)
        G = (aa + cc*x)**2 + s*s*cc**2*(1-x*x)
        occupation = 1/np.expm1(hw/kT) + (sign < 0)
        y = (q*coupling(q)*occupation*m*(1+2*uf)/(hbar**2*k)
             * G*(1 - kf/k*x))
        total += np.sum(w0*y)*(high-low)/2
    return total/(2*np.pi*hbar)


def acoustic_coupling(q):
    return hbar*Xi**2*q/(2*rho*sound)


def acoustic_energy(q):
    return hbar*sound*q


inelastic_shift = 0.0
for E in (0.010, 0.050, 0.100, 0.170):
    full = parabolic_rate(E*e)*ratio(E/gap)
    shift = momentum_loss_rate(E*e, acoustic_coupling, acoustic_energy)/full - 1
    inelastic_shift = max(inelastic_shift, abs(shift))
assert inelastic_shift < 3e-3, inelastic_shift

polar = (1/eps_inf - 1/eps_static)/const.epsilon_0
screen2 = e**2*density/(eps_static*const.epsilon_0*kT)


def polar_rate(E):
    return momentum_loss_rate(E, lambda q: e**2*E_LO*e*polar/(2*q*q),
                              lambda q: E_LO*e + 0*q)


def screened_rate(E):
    return momentum_loss_rate(
        E, lambda q: acoustic_coupling(q)*(q*q/(q*q+screen2))**2,
        acoustic_energy)


# ---------- mobility ----------
def weight(t, eta):
    return np.exp(-t) if eta is None else 0.25/np.cosh((t-eta)/2)**2


def mobility(factor, alpha_value, eta=None):
    """m2/Vs; factor(u) multiplies the parabolic rate."""
    a = alpha_value*kT

    def top(t):
        return ((t*(1+a*t))**1.5/(1+2*a*t)*weight(t, eta)
                / (parabolic_rate(t*kT)*factor(a*t))*1e-12*parabolic_rate(kT)
                * 1e12)
    upper = quad(top, 0, 60, limit=300)[0]/parabolic_rate(kT)
    lower = quad(lambda t: (t*(1+a*t))**1.5*weight(t, eta), 0, 60, limit=300)[0]
    return e/m*upper/lower


mu_parabolic = mobility(lambda u: 1.0, 0.0)
mu_closed = (2*np.sqrt(2*np.pi)*e*hbar**4*rho*sound**2
             / (3*m**2.5*Xi**2*kT**1.5))
assert abs(mu_parabolic/mu_closed - 1) < 1e-6
mu_full = mobility(ratio, alpha)
mu_no_overlap = mobility(dos_factor, alpha)
mu_mass_only = mobility(lambda u: np.sqrt(1+u)**0, alpha)
mu_K0 = mobility(lambda u: ratio(u, 0.5, 0.0), alpha)


def mobility_k_sum(points):
    """Direct k-space sum with a finite-difference group velocity."""
    k = np.linspace(0, wavevector(40*kT), points)[1:]
    gamma = (hbar*k)**2/(2*m)
    E = 2*gamma/(1+np.sqrt(1+4*alpha*gamma))
    velocity = np.gradient(E, k, edge_order=2)/hbar
    f = np.exp(-E/kT)
    tau = 1/(parabolic_rate(E)*ratio(alpha*E))
    return (e*simpson(k**2*velocity**2/3*tau*f/kT, x=k)
            / simpson(k**2*f, x=k))


mu_fine, mu_coarse = mobility_k_sum(20002), mobility_k_sum(10002)
assert abs(mu_fine/mu_full - 1) < 1e-4


def carrier_density(eta):
    a = alpha*kT
    integral = quad(lambda t: (t*(1+a*t))**1.5*weight(t, eta), 0, 60,
                    limit=300)[0]
    return (2*m*kT)**1.5/(3*np.pi**2*hbar**3)*integral


eta = brentq(lambda y: carrier_density(y)/density - 1, -10, 10)
mu_degenerate = mobility(ratio, alpha, eta)

# ---------- shape of the departure ----------
lowest = minimize_scalar(ratio, bounds=(0, 0.3), method="bounded",
                         options={"xatol": 1e-9})
u_one = brentq(lambda u: ratio(u) - 1, lowest.x, 1.0)
u_ten = brentq(lambda u: ratio(u) - 1.1, lowest.x, 2.0)
assert lowest.fun < 1 < ratio(2*u_one)

# ---------- output ----------
print("Rough InSb-like input")
print(f"mass {mass_ratio} m0, gap {gap} eV, spin-orbit splitting {split} eV")
print(f"Xi {Xi_eV} eV, density {rho/1000} g/cm3, sound speed {sound/1000} km/s")
print(f"T {T:.0f} K, kT {kT/e*1e3:.2f} meV, alpha {1/gap:.3f} 1/eV, "
      f"alpha*kT {alpha*kT:.4f}")
print(f"LO phonon {E_LO*1e3:.0f} meV, eps_inf {eps_inf}, eps_static {eps_static}")
print("E(meV)    u   w0(1/ns)  DOS fac  overlap    R    1/tau(1/ns) exponent")
for E in (0.010, 0.025, 0.050, 0.100, 0.170):
    u, w = E/gap, parabolic_rate(E*e)*1e-9
    print(f"{E*1e3:5.0f} {u:7.4f} {w:8.3f} {dos_factor(u):9.4f} "
          f"{ratio(u)/dos_factor(u):8.4f} {ratio(u):8.4f} {w*ratio(u):9.3f} "
          f"{local_exponent(u):9.4f}")
print(f"R at E = gap for zero spin-orbit splitting: {ratio(1.0, 0.0):.4f}")
print(f"minimum of R: {lowest.fun:.5f} at u = {lowest.x:.4f}, "
      f"E = {lowest.x*gap*1e3:.2f} meV")
print(f"R returns to 1 at u = {u_one:.4f}, E = {u_one*gap*1e3:.2f} meV")
print(f"R reaches 1.1 at u = {u_ten:.4f}, E = {u_ten*gap*1e3:.2f} meV")
print(f"numerical first slope of R in u: K=1 {slopes[1.0]:.4f}, "
      f"K=0 {slopes[0.0]:.4f}")
print(f"numerical high-energy exponent: {high_exponent:.4f}")
print(f"largest relative gap, Kane diagonalization vs formula: {worst:.1e}")
print("Acoustic-limited mobility (cm2/Vs), Boltzmann statistics")
print(f"parabolic band: {mu_parabolic*1e4:.4e}")
print(f"Kane band with overlap, K=1: {mu_full*1e4:.4e}, "
      f"ratio to parabolic {mu_full/mu_parabolic:.4f}")
print(f"Kane band, overlap set to 1: ratio {mu_no_overlap/mu_parabolic:.4f}")
print(f"Kane band, square-root rate kept: ratio {mu_mass_only/mu_parabolic:.4f}")
print(f"Kane band with K=0: ratio {mu_K0/mu_parabolic:.4f}")
print(f"k-mesh halving shifts mobility by {abs(mu_coarse/mu_fine-1):.1e}")
print("Neglected effects: change of the acoustic rate in percent")
for E in (0.050, 0.100):
    base = numerical_rate(E, huge)
    formula = parabolic_rate(E*e)*ratio(E/gap)

    def percent(value, reference=base):
        return 100*(value/reference - 1)
    print(f"at E = {E*1e3:.0f} meV:")
    print(f"  finite spin-orbit splitting {percent(numerical_rate(E, split)):+.2f}")
    both = numerical_rate(E, split, bare=True)
    print(f"  the same plus bare kinetic term {percent(both):+.2f}")
    print(f"  p-like states unshifted (K=0) "
          f"{percent(numerical_rate(E, huge, 0.0)):+.2f}")
    plus = percent(numerical_rate(E, huge, 1.0, shear_ratio))
    minus = percent(numerical_rate(E, huge, 1.0, -shear_ratio))
    print(f"  shear, b/Xi = +{shear_ratio}: {plus:+.2f}; "
          f"-{shear_ratio}: {minus:+.2f}")
    print(f"  screening by free electrons "
          f"{percent(screened_rate(E*e), formula):+.2f}")
    print(f"  polar optical rate {polar_rate(E*e)*1e-9:.1f} 1/ns, "
          f"{polar_rate(E*e)/formula:.1f} times the acoustic rate")
print(f"inelasticity, largest shift 10 to 170 meV: {100*inelastic_shift:.3f} percent")
angle_shift = abs(numerical_rate(0.1, split, nodes=24)
                  / numerical_rate(0.1, split, nodes=12) - 1)
print(f"doubling the angular nodes shifts the rate by {angle_shift:.1e}")
print(f"density {density*1e-6:.1e} 1/cm3: chemical potential {eta*kT/e*1e3:.2f} meV")
print(f"Fermi statistics change the mobility by "
      f"{100*(mu_degenerate/mu_full-1):+.2f} percent")
print("PASS")
```

It prints:

```
Rough InSb-like input
mass 0.014 m0, gap 0.17 eV, spin-orbit splitting 0.8 eV
Xi 7.0 eV, density 5.8 g/cm3, sound speed 3.7 km/s
T 300 K, kT 25.85 meV, alpha 5.882 1/eV, alpha*kT 0.1521
LO phonon 24 meV, eps_inf 15.7, eps_static 17.0
E(meV)    u   w0(1/ns)  DOS fac  overlap    R    1/tau(1/ns) exponent
   10  0.0588   13.767    1.1500   0.8657   0.9955    13.705    0.5004
   25  0.1471   21.767    1.3860   0.7249   1.0048    21.871    0.5280
   50  0.2941   30.783    1.8068   0.5805   1.0488    32.285    0.6096
  100  0.5882   43.534    2.7429   0.4375   1.2001    52.247    0.8013
  170  1.0000   56.762    4.2426   0.3519   1.4928    84.733    1.0307
R at E = gap for zero spin-orbit splitting: 1.4142
minimum of R: 0.99553 at u = 0.0563, E = 9.57 meV
R returns to 1 at u = 0.1181, E = 20.08 meV
R reaches 1.1 at u = 0.4090, E = 69.53 meV
numerical first slope of R in u: K=1 -0.1651, K=0 0.5009
numerical high-energy exponent: 1.9986
largest relative gap, Kane diagonalization vs formula: 2.2e-05
Acoustic-limited mobility (cm2/Vs), Boltzmann statistics
parabolic band: 4.2695e+06
Kane band with overlap, K=1: 2.2958e+06, ratio to parabolic 0.5377
Kane band, overlap set to 1: ratio 0.3410
Kane band, square-root rate kept: ratio 0.5724
Kane band with K=0: ratio 0.4788
k-mesh halving shifts mobility by 3.4e-07
Neglected effects: change of the acoustic rate in percent
at E = 50 meV:
  finite spin-orbit splitting -0.56
  the same plus bare kinetic term -1.64
  p-like states unshifted (K=0) +14.38
  shear, b/Xi = +0.3: -10.76; -0.3: +11.69
  screening by free electrons -3.77
  polar optical rate 676.1 1/ns, 20.9 times the acoustic rate
at E = 100 meV:
  finite spin-orbit splitting -2.15
  the same plus bare kinetic term -4.43
  p-like states unshifted (K=0) +21.70
  shear, b/Xi = +0.3: -16.22; -0.3: +18.84
  screening by free electrons -1.77
  polar optical rate 568.1 1/ns, 10.9 times the acoustic rate
inelasticity, largest shift 10 to 170 meV: 0.008 percent
doubling the angular nodes shifts the rate by 1.1e-16
density 2.0e+16 1/cm3: chemical potential -29.61 meV
Fermi statistics change the mobility by -6.80 percent
PASS
```
